# First-order Coulomb attraction of an electron-hole pair in a spherical dot: verification in Python

```python
"""
Result under test: an electron and a hole, both in the 1S state of an infinite
spherical well of radius R in a uniform dielectric, have the first-order energy
    -C e^2/(4 pi eps R),   C = 2 - Si(2 pi)/pi + Si(4 pi)/(2 pi) = 1.786...
Si: sine integral; eps = eps_r eps_0; x = r/R; s = pair separation / R.
p(x) = 2 sin^2(pi x): radial probability density of either particle.
g = 2R/a_B: Coulomb strength in units of hbar^2/(2 mu R^2), mu = reduced mass.
Example: direct-valley pair in a Ge nanocrystal in silicon dioxide, with rough
typical material parameters. Neglected effects are sized one at a time.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_legendre, sici, spherical_jn

pi = np.pi


def gauss(a, b, n):
    t, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * t + 0.5 * (b + a), 0.5 * (b - a) * w


# ---------- the coefficient: closed form and independent Fourier integral -----
si2, si4 = sici(2 * pi)[0], sici(4 * pi)[0]
C = 2 - si2 / pi + si4 / (2 * pi)
x, w = gauss(0, 1, 200)
p = 2 * np.sin(pi * x) ** 2
q, wq = gauss(0, 150, 1000)
form_factor = np.sinc(np.outer(q, x) / pi) @ (w * p)
C_fourier = 2 / pi * np.sum(wq * form_factor ** 2)
assert abs(C_fourier - C) < 1e-7

# angular average of the inverse distance, by direct integration over the cosine
cosine, wc = gauss(-1, 1, 200)
for a, b in ((0.3, 0.7), (0.8, 0.2)):
    average = 0.5 * np.sum(wc / np.sqrt(a * a + b * b - 2 * a * b * cosine))
    assert abs(average - 1 / max(a, b)) < 1e-10

# ---------- example inputs (rough typical values) ----------------------------
R = 6.0                         # nm
me, mh, mlh = 0.04, 0.33, 0.043  # electron, heavy hole, light hole / m0
eps_in, eps_out = 16.0, 4.0
gap, temperature = 0.9, 77.0     # eV, K
barrier_e, barrier_h, m_out = 3.0, 4.0, 0.4  # eV, eV, m0
transfer_time = 0.2e-12         # s, direct valley to L valleys
kin = const.hbar ** 2 / (2 * const.m_e * const.e) * 1e18       # eV nm^2
coul = const.e / (4 * pi * const.epsilon_0) * 1e9              # eV nm
mu = me * mh / (me + mh)
unit = kin / (mu * R ** 2)       # eV
coulomb_unit = coul / (eps_in * R)  # eV
g = coulomb_unit / unit
bohr = 2 * R / g
rydberg = kin / (mu * bohr ** 2)
conf_e, conf_h = kin * pi ** 2 / (me * R ** 2), kin * pi ** 2 / (mh * R ** 2)
first_order = -C * coulomb_unit
total = gap + conf_e + conf_h + first_order

# ---------- correlated trial function exp(-b s) ------------------------------
X, Y = np.meshgrid(x, x, indexing="ij")
larger, smaller = np.maximum(X, Y), np.minimum(X, Y)
t, wt = gauss(-1, 1, 12)
separation = larger[..., None] + smaller[..., None] * t
pair_weight = (np.outer(w * p, w * p) / (2 * larger))[..., None] * wt * separation


def trial_shift(b, strength):
    factor = np.exp(-2 * b * separation) * pair_weight
    return b * b - strength * np.sum(factor / separation) / np.sum(factor)


best = minimize_scalar(lambda b: trial_shift(b, g), bounds=(0, 2),
                       method="bounded", options={"xatol": 1e-6})
corr_trial = trial_shift(0.0, g) - best.fun


# ---------- diagonalization in pair states of zero total angular momentum -----
def bessel_zeros(l, count):
    zeros = pi * np.arange(1, count + l + 1)
    for order in range(1, l + 1):
        zeros = np.array([brentq(lambda z: spherical_jn(order, z), lo, hi)
                          for lo, hi in zip(zeros[:-1], zeros[1:])])
    return zeros[:count]


def radial_basis(l, count):
    zeros = bessel_zeros(l, count)
    u = x * spherical_jn(l, np.outer(zeros, x))
    norm = 1 / np.sqrt(u ** 2 @ w)
    return zeros, u * norm[:, None], norm


def pair_matrices(lmax, count):
    basis = [radial_basis(l, count) for l in range(lmax + 1)]
    size = count ** 2
    V = np.zeros(((lmax + 1) * size, (lmax + 1) * size))
    ke, kh = [], []
    for l in range(lmax + 1):
        k2 = basis[l][0] ** 2
        ke.append(np.repeat(k2, count))
        kh.append(np.tile(k2, count))
        for m in range(lmax + 1):
            prod = basis[l][1][:, None, :] * basis[m][1][None, :, :] * w
            prod = prod.reshape(size, -1)
            block = np.zeros((size, size))
            for k in range(abs(l - m), l + m + 1, 2):
                angular = 0.5 * np.sum(wc * eval_legendre(l, cosine)
                                       * eval_legendre(k, cosine)
                                       * eval_legendre(m, cosine))
                kernel = (smaller / larger) ** k / larger
                slater = (prod @ kernel @ prod.T).reshape((count,) * 4)
                slater = slater.transpose(0, 2, 1, 3).reshape(size, size)
                block += np.sqrt((2 * l + 1) * (2 * m + 1)) * angular * slater
            V[l * size:(l + 1) * size, m * size:(m + 1) * size] = block
    return np.concatenate(ke), np.concatenate(kh), V


def ground(matrices, strength, share_e):
    ke, kh, V = matrices
    H = np.diag(share_e * ke + (1 - share_e) * kh) - strength * V
    return eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0]


def correlation(matrices, share_e):
    return pi ** 2 - g * matrices[2][0, 0] - ground(matrices, g, share_e)


small, large = pair_matrices(3, 4), pair_matrices(5, 6)
share = mu / me
step = 1e-2
slope = (ground(large, step, share) - ground(large, -step, share)) / (2 * step)
assert abs(slope + C) < 5e-4    # kernel cusp and third order limit the accuracy
corr_equal = correlation(large, 0.5)
corr_small, corr_large = correlation(small, share), correlation(large, share)
# one-parameter trial function: near the answer for equal masses, a bound otherwise
assert abs(corr_equal / corr_trial - 1) < 0.2
assert corr_large > corr_trial > 0

# ---------- surface polarization --------------------------------------------
def image(l):
    return (eps_in - eps_out) * (l + 1) / (eps_in * l + eps_out * (l + 1))


for l in range(5):   # match potential and normal displacement for a charge at 0.4
    source = 0.4 ** l
    matching = np.array([[1.0, -1.0], [eps_in * l, eps_out * (l + 1)]])
    inner = np.linalg.solve(matching, [-source, eps_in * (l + 1) * source])[0]
    assert abs(inner - image(l) * source) < 1e-12
polar_sum = sum(image(l) * np.sum(w * p * x ** (2 * l)) for l in range(1, 181))
polarization = coulomb_unit * polar_sum
monopole = coulomb_unit * image(0)

# ---------- finite barriers with a mass step --------------------------------
x_out, w_out = gauss(1, 1.5, 100)
x_all, w_all = np.concatenate((x, x_out)), np.concatenate((w, w_out))


def finite_well(mass, barrier):
    def decay(k):
        return np.sqrt(m_out * R ** 2 * barrier / kin - m_out / mass * k * k)
    k = brentq(lambda z: z / np.tan(z) - 1 + mass / m_out * (1 + decay(z)),
               pi / 2, pi - 1e-9)
    u = np.concatenate((np.sin(k * x), np.sin(k) * np.exp(-decay(k) * (x_out - 1))))
    density = u ** 2 / np.sum(w_all * u ** 2)
    return kin * k * k / (mass * R ** 2), density


finite_e, density_e = finite_well(me, barrier_e)
finite_h, density_h = finite_well(mh, barrier_h)
C_finite = (w_all * density_e) @ (1 / np.maximum.outer(x_all, x_all)) @ (w_all * density_h)

# finite-volume solution of the same electron problem
cells, h = 3000, 1.5 / 3000
centre = (np.arange(cells) + 0.5) * h
face = np.arange(cells + 1) * h
mass_cell = np.where(centre < 1, me, m_out)
mass_face = np.concatenate(([me], 0.5 * (mass_cell[1:] + mass_cell[:-1]), [m_out]))
flux = kin / R ** 2 * face ** 2 / mass_face / h ** 2
diagonal = (flux[1:] + flux[:-1]) / centre ** 2 + np.where(centre < 1, 0, barrier_e)
off = -flux[1:-1] / (centre[1:] * centre[:-1])
grid_e = eigh_tridiagonal(diagonal, off, eigvals_only=True,
                          select="i", select_range=(0, 0))[0]
assert abs(grid_e / finite_e - 1) < 5e-3

# ---------- degenerate valence band, spherical four-band hole ----------------
beta = mlh / mh
root = np.sqrt(beta)
phi = brentq(lambda z: spherical_jn(0, z) * spherical_jn(2, root * z)
             + spherical_jn(2, z) * spherical_jn(0, root * z), pi, 5.76)
mix = spherical_jn(0, phi) / spherical_jn(0, root * phi)
R0 = spherical_jn(0, phi * x) - mix * spherical_jn(0, root * phi * x)
R2 = spherical_jn(2, phi * x) + mix * spherical_jn(2, root * phi * x)
p_hole = x ** 2 * (R0 ** 2 + R2 ** 2)
hole_norm = np.sum(w * p_hole)
p_hole = p_hole / hole_norm
d_fraction = np.sum(w * x ** 2 * R2 ** 2) / hole_norm
C_band = (w * p) @ (1 / larger) @ (w * p_hole)
hole_band = kin * phi ** 2 / (mh * R ** 2)

# the same hole level from a matrix in s-wave and d-wave well states
z0, u0, n0 = radial_basis(0, 40)
z2, u2, n2 = radial_basis(2, 40)
mean_inverse, coupling = 0.5 * (1 + 1 / beta), 0.5 * (1 / beta - 1)
lowered = n2[:, None] * x * spherical_jn(0, np.outer(z2, x)) * z2[:, None] ** 2
cross = coupling * (u0 * w) @ lowered.T
hole_matrix = np.block([[np.diag(mean_inverse * z0 ** 2), cross],
                        [cross.T, np.diag(mean_inverse * z2 ** 2)]])
assert abs(np.linalg.eigvalsh(hole_matrix)[0] / phi ** 2 - 1) < 2e-3

# ---------- remaining effects ------------------------------------------------
nonparabolic = 0.5 * gap * (np.sqrt(1 + 4 * conf_e / gap) - 1)
spacing = kin * (bessel_zeros(1, 1)[0] ** 2 - pi ** 2) / (mh * R ** 2)
kT = const.k / const.e
# simple-band populations only: band mixing in Ge brings the lowest odd-parity
# hole level near or below the even one, so 77 K does not freeze it out
ratio_cold = 3 * np.exp(-spacing / (kT * temperature))
ratio_room = 3 * np.exp(-spacing / (kT * 300))
broadening = const.hbar / (transfer_time * const.e)

print(f"Si(2 pi) = {si2:.6f}; Si(4 pi) = {si4:.6f} (dimensionless)")
print(f"C, closed form = {C:.6f} (dimensionless)")
print(f"C, Fourier integral = {C_fourier:.6f} (dimensionless)")
print(f"C, slope of diagonalized energy = {-slope:.5f} (dimensionless)")
print(f"Radius = {R:.1f} nm; temperature = {temperature:.0f} K")
print(f"Electron, heavy-hole, light-hole mass = {me}, {mh}, {mlh} m0")
print(f"Reduced mass = {mu:.5f} m0")
print(f"Relative permittivity inside, outside = {eps_in:.0f}, {eps_out:.0f}")
print(f"Direct gap = {gap:.2f} eV")
print(f"Exciton Bohr radius = {bohr:.2f} nm; g = {g:.4f} (dimensionless)")
print(f"Effective Rydberg = {1e3 * rydberg:.3f} meV")
print(f"Energy unit hbar^2/(2 mu R^2) = {1e3 * unit:.3f} meV")
print(f"Coulomb unit e^2/(4 pi eps R) = {1e3 * coulomb_unit:.3f} meV")
print(f"Electron confinement = {1e3 * conf_e:.2f} meV")
print(f"Hole confinement = {1e3 * conf_h:.2f} meV")
print(f"First-order Coulomb shift = {1e3 * first_order:.2f} meV")
print(f"Model transition energy = {total:.4f} eV")
print(f"Trial-function parameter b = {best.x:.4f} (dimensionless)")
print(f"Correlation shift, trial function = {-1e3 * unit * corr_trial:.3f} meV")
print(f"Correlation shift, diagonalization = {-1e3 * unit * corr_large:.3f} meV")
print(f"Change from smaller basis = {-1e3 * unit * (corr_large - corr_small):.3f} meV")
print(f"Basis sizes, small and large = {len(small[0])}, {len(large[0])} states")
print(f"Diagonalized/trial correlation, equal masses = {corr_equal / corr_trial:.3f}")
print(f"Image l=0 pair attraction = {-1e3 * monopole:.2f} meV")
print(f"Image l=0 self-energies, sum = {1e3 * monopole:.2f} meV")
print(f"Remaining polarization energy = {1e3 * polarization:.2f} meV")
print(f"Barriers, electron and hole = {barrier_e:.1f}, {barrier_h:.1f} eV")
print(f"Mass in barrier = {m_out:.1f} m0")
print(f"Finite-barrier electron level = {1e3 * finite_e:.2f} meV")
print(f"Finite-barrier electron level, grid = {1e3 * grid_e:.2f} meV")
print(f"Finite-barrier hole level = {1e3 * finite_h:.2f} meV")
print(f"C with finite barriers = {C_finite:.4f} (dimensionless)")
print(f"Coulomb shift, finite barriers = {-1e3 * C_finite * coulomb_unit:.2f} meV")
print(f"Four-band hole: phi = {phi:.4f}; d-wave share = {d_fraction:.3f}")
print(f"Four-band hole level = {1e3 * hole_band:.2f} meV")
print(f"C with four-band hole = {C_band:.4f} (dimensionless)")
print(f"Coulomb shift, four-band hole = {-1e3 * C_band * coulomb_unit:.2f} meV")
print(f"Electron level with nonparabolicity = {1e3 * nonparabolic:.2f} meV")
print(f"Simple-band hole 1S-1P spacing = {1e3 * spacing:.2f} meV")
print(f"kT at 77 K, 300 K = {1e3 * kT * temperature:.2f}, {1e3 * kT * 300:.2f} meV")
print(f"Simple-band hole 1P/1S population at 77 K, 300 K = {ratio_cold:.4f}, {ratio_room:.3f}")
print(f"Valley-transfer time = {transfer_time * 1e12:.1f} ps")
print(f"Valley-transfer broadening = {1e3 * broadening:.2f} meV")
print("PASS")
```

Printed output:

```
Si(2 pi) = 1.418152; Si(4 pi) = 1.492161 (dimensionless)
C, closed form = 1.786073 (dimensionless)
C, Fourier integral = 1.786073 (dimensionless)
C, slope of diagonalized energy = 1.78611 (dimensionless)
Radius = 6.0 nm; temperature = 77 K
Electron, heavy-hole, light-hole mass = 0.04, 0.33, 0.043 m0
Reduced mass = 0.03568 m0
Relative permittivity inside, outside = 16, 4
Direct gap = 0.90 eV
Exciton Bohr radius = 23.73 nm; g = 0.5056 (dimensionless)
Effective Rydberg = 1.896 meV
Energy unit hbar^2/(2 mu R^2) = 29.665 meV
Coulomb unit e^2/(4 pi eps R) = 15.000 meV
Electron confinement = 261.13 meV
Hole confinement = 31.65 meV
First-order Coulomb shift = -26.79 meV
Model transition energy = 1.1660 eV
Trial-function parameter b = 0.1309 (dimensionless)
Correlation shift, trial function = -0.489 meV
Correlation shift, diagonalization = -0.736 meV
Change from smaller basis = -0.010 meV
Basis sizes, small and large = 64, 216 states
Diagonalized/trial correlation, equal masses = 1.112
Image l=0 pair attraction = -45.00 meV
Image l=0 self-energies, sum = 45.00 meV
Remaining polarization energy = 7.33 meV
Barriers, electron and hole = 3.0, 4.0 eV
Mass in barrier = 0.4 m0
Finite-barrier electron level = 147.48 meV
Finite-barrier electron level, grid = 147.48 meV
Finite-barrier hole level = 29.76 meV
C with finite barriers = 1.5454 (dimensionless)
Coulomb shift, finite barriers = -23.18 meV
Four-band hole: phi = 5.4367; d-wave share = 0.322
Four-band hole level = 94.79 meV
C with four-band hole = 1.8811 (dimensionless)
Coulomb shift, four-band hole = -28.22 meV
Electron level with nonparabolicity = 211.45 meV
Simple-band hole 1S-1P spacing = 33.10 meV
kT at 77 K, 300 K = 6.64, 25.85 meV
Simple-band hole 1P/1S population at 77 K, 300 K = 0.0204, 0.834
Valley-transfer time = 0.2 ps
Valley-transfer broadening = 3.29 meV
PASS
```
